# Oxide trap depth from telegraph noise, with and without surface pinning

## The exercise

The drain current of a Ga2O3 transistor jumps between two levels at 300 K, because one oxide trap catches and releases a single electron. The gate oxide is SiO2, $t=50$ nm thick. Let $\tau_c$ be the mean time an empty trap waits before capture, and $\tau_e$ the mean time a filled trap waits before emission. Near a gate voltage of 10 V above flat band, $\ln(\tau_c/\tau_e)$ falls by 1.55 for each added volt.

(a) Show how $\tau_c/\tau_e$ depends on the trap level and the Fermi level.

(b) Find the depth $x$ of the trap, measured from the semiconductor, if the surface potential is pinned.

(c) How firmly must the surface potential be pinned for that answer to hold? A self-consistent calculation for an n-type accumulation channel gives a surface potential that rises by 0.0172 V per volt of gate bias. Find the depth again.

(d) At each of five gate voltages, equally spaced over 2 V, 400 dwells are recorded in each state. What is the standard error of the depth?

## Hints

1. Pair each capture process with its reverse. Tunnelling through the oxide slows both by the same factor.
2. The trap level follows the electrostatic potential at the trap. Split this potential into the part at the semiconductor surface and the part dropped in the oxide.
3. In (c), compare the surface potential's response with the fraction $x/t$, not with one.
4. The mean of $N$ exponentially distributed times has relative variance $1/N$.

## Solution

### (a) The ratio of times

Let the channel electrons be in equilibrium with Fermi level $E_F$, and let $E_T$ be the thermodynamic level of the trap, with lattice relaxation included. A band state of energy $E$ is occupied with probability $f=1/(1+e^{(E-E_F)/kT})$, so

$$\frac{f}{1-f}=e^{-(E-E_F)/kT}.$$

Let $W_c(E)$ be the rate of the jump from an occupied band state into the empty trap, and $W_e(E)$ the rate of the reverse jump into an empty band state. Both contain the same tunnelling factor. With the lattice at temperature $T$, detailed balance requires

$$\frac{W_c}{W_e}=e^{-(E_T-E)/kT}.$$

Multiplying the two relations removes $E$:

$$f\,W_c=(1-f)\,W_e\,e^{-(E_T-E_F)/kT}.$$

The total rates are sums over band states with density $D(E)$, which counts both spins. An empty trap can take an electron of either spin. A filled trap holds one electron of definite spin, which can enter only the half of the band states with that spin. Therefore

$$\frac1{\tau_c}=\int D f W_c\,dE,\qquad \frac1{\tau_e}=\frac12\int D(1-f)W_e\,dE .$$

The exponential in the pair relation does not depend on $E$ and comes out of the integral, so $1/\tau_c=(2/\tau_e)\,e^{-(E_T-E_F)/kT}$, or

$$\ln\frac{\tau_c}{\tau_e}=\frac{E_T-E_F}{kT}-\ln 2 .$$

A trap level far above the Fermi level means a wait for capture that is long compared with the wait for emission. The spin term is constant and drops out of the slope. Since $f$ is the Fermi function, the result also holds for a degenerate channel.

### (b) The depth with a pinned surface

Count $V_g$ from flat band and take the potential deep in the semiconductor as zero. The surface potential $\psi_s$ is positive when the bands bend down. The oxide then carries the voltage $V_g-\psi_s$. If no charge inside the oxide changes with bias, the bias-dependent field there is uniform, and the potential at depth $x$ is

$$\phi(x)=\psi_s+\frac{x}{t}\,(V_g-\psi_s)$$

plus a constant from any fixed charge. An electron has charge $-q$, so its level moves down as the potential rises:

$$E_T-E_F=\text{const}-q\psi_s-q\frac{x}{t}(V_g-\psi_s).$$

Define $r=d\psi_s/dV_g$. Differentiating and dividing by $kT$ gives

$$\frac{d}{dV_g}\ln\frac{\tau_c}{\tau_e}=-\frac{q}{kT}\left[r+\frac{x}{t}(1-r)\right].$$

The sign is negative, as observed. Let $S=1.55\ \mathrm{V^{-1}}$ be the size of the slope. A pinned surface has $r=0$, and then

$$x_{\rm pin}=t\,\frac{kT}{q}\,S=50\ \mathrm{nm}\times0.025852\ \mathrm{V}\times1.55\ \mathrm{V^{-1}}=2.00\ \mathrm{nm}.$$

### (c) How firm is the pinning?

Write $s=SkT/q=0.04007$. The general slope law is $s=r+(x/t)(1-r)$, so

$$x=t\,\frac{s-r}{1-r}.$$

The pinned formula therefore needs $r\ll s$, that is, $r\ll0.04$. It is not enough that the surface potential moves much less than the gate voltage. Even at the pinned depth the trap sees only 4 % of the oxide voltage, and a surface response of a few per cent competes with it directly.

With $r=0.01724$,

$$x=50\ \mathrm{nm}\times\frac{0.04007-0.01724}{1-0.01724}=1.16\ \mathrm{nm}.$$

The difference between the two estimates follows by subtraction:

$$x_{\rm pin}-x=t\left[s-\frac{s-r}{1-r}\right]=t\,\frac{s(1-r)-s+r}{1-r}=t\,\frac{r(1-s)}{1-r}=0.84\ \mathrm{nm}.$$

This is 42 % of the pinned value. The same slope thus means 2.0 nm under true pinning and about 1.2 nm under this accumulation channel.

The limits of the law show what the slope can reveal. A trap at the interface, $x=0$, has $S=qr/kT=0.67\ \mathrm{V^{-1}}$ here, although the pinned formula would place it inside the oxide. If $r$ exceeded $s$, the inferred depth would be negative, and the assumed channel model would contradict the measurement. For $r\to1$ the slope tends to $q/kT$ at every depth and carries no information about $x$.

**Where the value of $r$ comes from.** The calculation solves Poisson's equation through the oxide and the semiconductor together with the Schrödinger equation for the channel electrons. It uses a parabolic band, fully ionized donors, a mean-field potential and a wave function that vanishes at the oxide. The rough material values are a mass of $0.28\,m_e$, relative permittivities of 10 for Ga2O3 and 3.9 for SiO2, and $10^{17}$ donors per cm³. Halving the mesh spacing changes the depth by less than 0.001 nm, and so does enlarging the box from 60 to 90 nm.

At 10 V the lowest subband lies 0.187 eV above the band edge at the surface, and the Fermi level lies 0.019 eV above that subband. The surface must bend further as the gate voltage grows, for two reasons: the subband rises in the steeper well, and more electrons must be held.

A scaling estimate gives the size of the first part. In a well of uniform field $F$, a state of width $\ell$ balances $\hbar^2/(m\ell^2)$ against $qF\ell$. Hence $\ell\propto F^{-1/3}$, and the energy varies as $F^{2/3}$. With $F$ nearly proportional to $V_g$, the level rises by about $\tfrac23\times0.187/10=0.012$ V per volt. By subtraction, about 0.005 is left for the filling. The estimate is rough, because the true well is not uniform. A classical electron gas in the same stack gives $r=0.0114$ and a depth of 1.45 nm, so quantization matters for the inferred depth.

**A check of the slope law.** A trap was placed at the corrected depth in the solved stack. Its capture and emission rates were summed over band states at 9.5 and 10.5 V, with tunnelling and a lattice relaxation energy of 1 eV included. The resulting slope was $-1.550\ \mathrm{V^{-1}}$, the measured value from which the depth had been inferred. These model rates obey detailed balance by construction, and the trap potential comes from the same stack. The agreement therefore confirms the algebra and the electrostatics of the oxide, not the behaviour of a real trap.

**Can the data reveal the missing pinning?** The response $r$ depends on bias: it is 0.0233 at 5 V and 0.0135 at 20 V. For a trap fixed at 1.16 nm, $x/t=0.0232$, and the slope law gives

$$S(5\ \mathrm V)=\frac{0.0233+0.0232\times0.9767}{0.025852\ \mathrm V}=1.78\ \mathrm{V^{-1}},$$

$$S(20\ \mathrm V)=\frac{0.0135+0.0232\times0.9865}{0.025852\ \mathrm V}=1.41\ \mathrm{V^{-1}}.$$

A pinned surface would give a constant slope. But between 5 and 20 V the ratio of times changes by more than nine decades, so one trap cannot practically be followed over that range. The slope also changes more slowly at higher bias: in the same model, its size falls by only about 0.05 $\mathrm{V^{-1}}$ from 9 to 11 V, the window around the measured bias. Part (d) shows that this is hard to resolve. An apparently straight line is therefore weak evidence for pinning.

### (d) The standard error

The mean of $N$ exponential dwells has relative variance $1/N$. For large $N$, this is also the variance of its logarithm. The two states contribute independently, so $\ln(\tau_c/\tau_e)$ has variance $2/N$ at each gate voltage.

Let $v_j$ be the gate voltages counted from their mean, and $y_j$ the measured logarithms. The least-squares slope is $\sum v_jy_j/\sum v_j^2$. Its variance is

$$\frac{\sum v_j^2\,(2/N)}{(\sum v_j^2)^2}=\frac{2/N}{\sum v_j^2}.$$

For $v_j=-1,-0.5,0,0.5,1$ V, the sum is $2.5\ \mathrm{V^2}$, and

$$\sigma_S=\sqrt{\frac{2/400}{2.5}}\ \mathrm{V^{-1}}=0.045\ \mathrm{V^{-1}}.$$

Simulated dwells in 1000 repeated experiments scatter by the same 0.045 $\mathrm{V^{-1}}$. The depth error is $t(kT/q)\sigma_S=0.058$ nm. For the corrected depth it is multiplied by $1/(1-r)$, an increase of under 2 %. The counting error is thus far smaller than the 0.84 nm at stake in the pinning assumption.

A change of slope within the window is much harder to measure. Add a term $c\,(v_j^2-0.5\ \mathrm{V^2})$ to the fitted line, where 0.5 V² is the mean of $v_j^2$. On this symmetric grid the new term is orthogonal to the constant and to the linear term, so $c$ has variance $(2/N)/\sum(v_j^2-0.5\ \mathrm{V^2})^2$. The sum is $0.875\ \mathrm{V^4}$, which gives a standard error of $\sqrt{0.005/0.875}=0.076\ \mathrm{V^{-2}}$. The slope $2cv$ changes by $c\times4\ \mathrm{V}$ from $-1$ to $1$ V, so the standard error of this change is $0.30\ \mathrm{V^{-1}}$. The expected change of about $0.05\ \mathrm{V^{-1}}$ is lost in it.

### The numbers beside a real device

A 50 nm oxide and a field of 1.9 MV/cm are plausible for a power device. The field is well below the breakdown field of good SiO2, roughly 10 MV/cm. The current jumps, however, call for a small test transistor with the same gate stack. If a trapped electron simply removes one of the $4.2\times10^{12}$ channel electrons per cm², the current changes by about 0.2 % for a gate area of 0.01 µm², but only by about $2\times10^{-5}$ of its value for 1 µm², and by far less in a large power device. The assumption most in doubt is pinning, which moves the depth from 2.0 to 1.2 nm in this model. Smaller corrections, each computed alone for the same measured slope, are about +0.1 nm for penetration of the channel wave function into the oxide, +0.07 nm for exchange in a local approximation, and −0.03 nm for a mass 10 % smaller. The permittivity of Ga2O3 depends on direction, and a value of 12.4 instead of 10 would add 0.08 nm. If self-heating raised the channel by 20 K, the pinned depth would grow by 0.13 nm. A nonparabolic conduction band with a rough coefficient of $0.2\ \mathrm{eV^{-1}}$ would add about 0.02 nm. Correlation, image forces, drain bias, uneven current paths and bias-dependent charge in other oxide traps are left out, so 1.2 nm is a model estimate with an uncertainty of at least one or two tenths of a nanometre.

In a transistor that works in depletion, the surface is usually much less firmly held. Since $\psi_s$ and the oxide voltage share $V_g$, $r=C_{ox}/(C_{ox}+C_s)$, with $C_s$ the differential capacitance of the semiconductor. For a depletion layer as wide as the oxide is thick, the capacitances are in the ratio of the permittivities, and $r=3.9/(3.9+10)=0.28$. Even an interface trap would then show a slope near 11 $\mathrm{V^{-1}}$. The measured 1.55 $\mathrm{V^{-1}}$ does not fit a depletion layer of this width. A layer only about 5 nm wide, in a heavily doped channel, would bring $r$ down to 0.04. But the bias in this exercise is 10 V above flat band, which puts an n-type channel in accumulation, not in depletion.

The absolute times offer a second clue to the depth. For a rough barrier of 3 eV and an oxide mass of $0.4\,m_e$, tunnelling slows both processes by $e^{-2\kappa x}$ with $\kappa=5.6\ \mathrm{nm^{-1}}$. If the barrier is taken as flat, the factor is $1.7\times10^{-10}$ at 2.00 nm and $2.2\times10^{-6}$ at 1.16 nm, a difference of about four decades. The oxide field and the raised subband lower the barrier along the path and make the two factors about 4 and 2 times larger, respectively, but the difference remains close to four decades. The factor cancels in the ratio but not in $\tau_c$ or $\tau_e$ separately. To use it, one must know the lattice barrier of the trap, which also slows both processes.

## Variation 1: the ratio rises with gate voltage

*Suppose that $\ln(\tau_c/\tau_e)$ rises by 1.55 per volt. Where is the trap?*

The trap now exchanges electrons with the gate, whose Fermi level moves as $-qV_g$. Relative to that level,

$$E_T-E_{F,g}=\text{const}-q\psi_s-q\frac{x}{t}(V_g-\psi_s)+qV_g=\text{const}+q\left(1-\frac{x}{t}\right)(V_g-\psi_s).$$

With $d=t-x$, the distance from the gate, the slope is $+(q/kT)(d/t)(1-r)$. Hence

$$d=\frac{t\,s}{1-r}=\frac{50\ \mathrm{nm}\times0.04007}{0.98276}=2.04\ \mathrm{nm}.$$

Here imperfect pinning changes the answer by only 2 %, because $r$ enters as a factor and not as an added term. Rates summed in the same solved stack give a slope of $+1.550\ \mathrm{V^{-1}}$ for this position.

Such a trap is also harder to see. Treat gate and channel as conducting planes. The trapped charge faces two capacitances per area, $\varepsilon/d$ and $\varepsilon/x$, and the channel's share of the image charge is

$$\frac{1/x}{1/x+1/d}=\frac{d}{t}\approx4\,\%.$$

A trap near the channel induces almost its whole charge there.

## Variation 2: pinning by interface traps

*What density of interface traps would make the pinned formula good to 0.1 nm?*

Let $D_{it}$ be the number of interface traps per area and energy, all fast enough to follow the gate voltage. They add a capacitance $C_{it}=q^2D_{it}$ with energy in joules. Charge balance gives $C_{ox}(1-r)=(C_s+C_{it})\,r$, or

$$r=\frac{C_{ox}}{C_{ox}+C_s+C_{it}}.$$

Set the depth error from part (c) equal to $e=0.1$ nm. From $e(1-r)=t\,r(1-s)$,

$$r=\frac{e}{t(1-s)+e}=\frac{0.1}{50\times0.9599+0.1}=0.00208.$$

The oxide has $C_{ox}=0.0691\ \mathrm{\mu F/cm^2}$, so the total capacitance must be $0.0691/0.00208=33.2\ \mathrm{\mu F/cm^2}$. The channel supplies $3.94\ \mathrm{\mu F/cm^2}$ at the surface potential of the example, which is held fixed here. After subtracting this and the oxide's own $0.07\ \mathrm{\mu F/cm^2}$, about $29.2\ \mathrm{\mu F/cm^2}$ remains for the traps. Division by the elementary charge gives

$$D_{it}=1.8\times10^{14}\ \mathrm{cm^{-2}\,eV^{-1}}.$$

Solving the charge balance at 9.5 and 10.5 V with this density returns a depth error of 0.100 nm.

This density is very high: a crystal surface has only of the order of $10^{15}$ atoms per cm². The traps must also lie near the Fermi level, which is here 0.21 eV above the band edge at the surface. Densities measured inside the band gap do not directly apply there. A density of $10^{13}\ \mathrm{cm^{-2}\,eV^{-1}}$ adds $1.60\ \mathrm{\mu F/cm^2}$. At the same fixed surface potential it gives $r=0.0691/5.61=0.0123$ and $x=1.40$ nm, still far from 2.0 nm. If these traps are instead neutral at flat band and fill as the bands bend, the surface potential at 10 V is lower and the channel capacitance is smaller. The depth is then only about 1.3 nm. In this stack, a poor interface alone does not justify the pinned formula; the response $r$ has to be measured or calculated.

The numerical output below lists the inputs and main results to more digits.

## Computed results

```
temperature: 300 K; thermal voltage: 25.852 mV
oxide thickness: 50 nm; slope size: 1.55 per V
pinned trap depth: 2.004 nm
slope times thermal voltage: 0.04007
gate bias above flat band: 10.0 V
relative permittivity oxide, Ga2O3: 3.9, 10.0
Ga2O3 mass: 0.28 m_e; donors: 1.0e+17 cm^-3
oxide barrier: 3.0 eV; oxide mass: 0.4 m_e
lattice relaxation energy in rate test: 1.0 eV
oxide field: 1.940 MV/cm
induced sheet density: 4.181e+12 cm^-2
surface potential: 0.2994 V
lowest subband above surface band edge: 0.1870 eV
Fermi level minus lowest subband: 0.0192 eV
d(psi_s)/dVg, quantum channel: 0.01724
d(psi_s)/dVg, classical channel: 0.01140
corrected depth, quantum: 1.161 nm
corrected depth, classical: 1.450 nm
pinned minus corrected depth: 0.842 nm
slope size of a trap at zero depth: 0.667 per V
5 V: d(psi_s)/dVg 0.02331, depth 0.858 nm
20 V: d(psi_s)/dVg 0.01351, depth 1.346 nm
slope from rates, channel exchange: -1.5500 per V
slope from rates, gate exchange: 1.5500 per V
distance from gate in that case: 2.039 nm
oxide capacitance: 0.0691 uF/cm^2
channel capacitance: 3.936 uF/cm^2
allowed pinned-depth error: 0.1 nm
d(psi_s)/dVg allowed for it: 0.00208
interface traps needed for it: 1.82e+14 cm^-2 eV^-1
pinned-depth error found with them: 0.1000 nm
wall leak length: 0.255 nm
depth shift, wave penetration into oxide: +0.0912 nm
depth shift, local exchange: +0.0689 nm
depth shift, mass 10 % smaller: -0.0333 nm
depth shift, donor density doubled: +0.0039 nm
depth shift, mesh 0.2 -> 0.1 nm: -0.0007 nm
depth shift, box 60 -> 90 nm: +0.0000 nm
pinned-depth shift for 20 K heating: +0.134 nm
dwells per state and bias: 400; biases: 5 over 2 V
slope standard error, formula: 0.0447 per V
slope standard error, simulated: 0.0450 per V
pinned-depth standard error: 0.058 nm
tunnel decay constant: 5.612 nm^-1
tunnel attenuation at pinned depth: 1.71e-10
tunnel attenuation at corrected depth: 2.18e-06
```
